# Ligand balance and steric saturation of ML_n on a hydroxylated surface: test program

```python
"""Ligand balance for adsorption of a precursor ML_n on a hydroxylated surface.

Result under test:  theta_M = (theta_L + h) / n
  theta_M : adsorbed metal atoms per area
  theta_L : ligands retained on the surface per area
  h       : ligands released as HL by hydroxyls, per area
Also tested: the largest theta_M when theta_L cannot exceed the density
of close-packed ligand discs and h cannot exceed the initial OH density.
Densities are in nm^-2 and lengths in nm.
"""
import math
import random
import numpy as np
from scipy.optimize import linprog
from scipy.constants import N_A


def packed_density(diameter):
    return 2.0 / (math.sqrt(3.0) * diameter**2)


def metal_ceiling(n, ligand_max, hydroxyl, k_min, k_max):
    """Closed formula; each metal releases k_min to k_max ligands."""
    bounds = [(ligand_max + hydroxyl) / n]
    if k_min > 0:
        bounds.append(hydroxyl / k_min)
    if k_max < n:
        bounds.append(ligand_max / (n - k_max))
    return min(bounds)


def metal_ceiling_lp(n, ligand_max, hydroxyl, k_min, k_max):
    """Maximize the total population of explicit binding states."""
    released = np.arange(k_min, k_max + 1)
    result = linprog(-np.ones(len(released)),
                     A_ub=np.array([released, n - released]),
                     b_ub=[hydroxyl, ligand_max],
                     bounds=(0, None), method="highs")
    assert result.success
    return -result.fun


def saturate(side, n, n_hydroxyl, seed, p_late=0.0, p_pair=0.0, p_water=0.0):
    """Adsorb ML_n on a periodic triangular lattice until nothing can react.

    A cell holds at most one ligand and at most one OH hydrogen. An arriving
    molecule reaches its cell and the six neighbours, and releases the fewest
    ligands (at least one) that let the others fit into empty cells.
    p_late : chance per visit that a retained ligand leaves as HL later on
    p_pair : chance that a new metal loses two retained ligands as L2
    p_water: chance per visit that two nearby OH groups form water
    """
    rng = random.Random(seed)
    cells = side * side
    shifts = [(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
    near = [[((i + a) % side) * side + (j + b) % side for a, b in shifts]
            for i in range(side) for j in range(side)]
    hydrogen = [0] * cells
    for c in rng.sample(range(cells), n_hydroxyl):
        hydrogen[c] = 1
    ligand = [0] * cells
    metals = []
    gas = {"HL": 0, "L2": 0, "H2O": 0}
    order = list(range(cells))
    active = True
    while active:
        active = False
        rng.shuffle(order)
        for c in order:
            acids = [j for j in near[c] if hydrogen[j]]
            if not acids:
                continue
            if p_water and len(acids) > 1 and rng.random() < p_water:
                for j in rng.sample(acids, 2):
                    hydrogen[j] = 0
                gas["H2O"] += 1
                active = True
                continue
            empty = [j for j in near[c] if not ligand[j]]
            k = max(1, n - len(empty))
            if k <= len(acids):
                active = True
                metals.append(c)
                for j in rng.sample(acids, k):
                    hydrogen[j] = 0
                    gas["HL"] += 1
                placed = rng.sample(empty, n - k)
                for j in placed:
                    ligand[j] = 1
                if len(placed) > 1 and rng.random() < p_pair:
                    for j in placed[:2]:
                        ligand[j] = 0
                    gas["L2"] += 1
            elif ligand[c] and p_late:
                active = True
                if rng.random() < p_late:
                    ligand[c] = 0
                    hydrogen[rng.choice(acids)] = 0
                    gas["HL"] += 1
    return {"M": len(metals), "L": sum(ligand),
            "OH_lost": n_hydroxyl - sum(hydrogen), "gas": gas}


# Model parameters of the worked example
n_lig = 4
diameter = 0.35
hydroxyl = 4.0
side = 60
cells = side * side
lam = packed_density(diameter)
area = cells / lam

# Packing density: count the points of a triangular lattice in a large disc
ii, jj = np.meshgrid(np.arange(-100, 101), np.arange(-100, 101))
x = diameter * (ii + 0.5 * jj)
y = diameter * math.sqrt(3.0) / 2.0 * jj
radius = 60.0 * diameter
counted = np.count_nonzero(x**2 + y**2 <= radius**2) / (math.pi * radius**2)
# The tolerance covers the boundary error of the finite disc
assert abs(counted / lam - 1.0) < 5e-3

# Smallest triangle with sides >= 1, with and without circumradius < 1
gen = np.random.default_rng(7)
sides = np.sort(gen.uniform(1.0, 2.0, size=(400000, 3)), axis=1)
sides = sides[sides[:, 0] + sides[:, 1] > sides[:, 2] + 1e-9]
s = sides.sum(axis=1) / 2.0
tri_area = np.sqrt(s * np.prod(s[:, None] - sides, axis=1))
circum = np.prod(sides, axis=1) / (4.0 * tri_area)
least_area = math.sqrt(3.0) / 4.0
assert tri_area[circum < 1.0].min() >= least_area - 1e-12
assert tri_area.min() < least_area   # the circumradius condition is needed

# Ceiling formula against linear programming over binding states
lp_cases = 0
for n in range(2, 6):
    for k_min in (0, 1):
        for k_max in range(max(1, k_min), n + 1):
            for oh in (0.5, 2.0, 4.0, 6.0, 12.0, 30.0):
                direct = metal_ceiling_lp(n, lam, oh, k_min, k_max)
                formula = metal_ceiling(n, lam, oh, k_min, k_max)
                assert abs(direct - formula) < 1e-6
                lp_cases += 1

# Balance read from final configurations, for several n, with late exchange
for n in (2, 3, 4, 5):
    for p_late in (0.0, 0.2):
        run = saturate(30, n, 400, 10 * n, p_late=p_late)
        assert run["M"] > 0
        assert n * run["M"] == run["L"] + run["OH_lost"]

# Saturated surfaces at three hydroxyl densities
rows = []
for oh in (2.0, 4.0, 6.0):
    n_oh = round(oh * area)
    run = saturate(side, n_lig, n_oh, 31)
    assert n_lig * run["M"] == run["L"] + run["OH_lost"]
    assert run["M"] <= min(n_oh, (cells + n_oh) / n_lig)
    top = metal_ceiling_lp(n_lig, lam, oh, 1, n_lig)
    rows.append((oh, run["L"] / area, run["OH_lost"] / area,
                 run["M"] / area, top))

n_oh = round(hydroxyl * area)
late = saturate(side, n_lig, n_oh, 32, p_late=0.2)
assert n_lig * late["M"] == late["L"] + late["OH_lost"]

# Loss of L2 breaks the simple balance by two ligands per molecule
pair = saturate(side, n_lig, n_oh, 33, p_pair=0.1)
pair_gap = n_lig * pair["M"] - pair["L"] - pair["OH_lost"]
assert pair_gap > 0 and pair_gap == 2 * pair["gas"]["L2"]

# Water formation: released HL obeys the balance, lost OH does not
wet = saturate(side, n_lig, n_oh, 34, p_water=0.05)
assert n_lig * wet["M"] == wet["L"] + wet["gas"]["HL"]
wet_gap = wet["OH_lost"] - wet["gas"]["HL"]
assert wet_gap > 0 and wet_gap == 2 * wet["gas"]["H2O"]

# Ideal steric saturation and a mixture of binding states that realizes it
theta_m = metal_ceiling(n_lig, lam, hydroxyl, 1, n_lig)
double = hydroxyl - theta_m
single = theta_m - double
assert single > 0 and double > 0
assert abs(3 * single + 2 * double - lam) < 1e-10
crossover = lam / (n_lig - 1)
assert metal_ceiling_lp(n_lig, lam, 0.9 * crossover, 1, n_lig) < (
    lam + 0.9 * crossover) / n_lig - 1e-3

print("INPUT")
print(f"ligands per precursor n = {n_lig}")
print(f"ligand disc diameter = {diameter:.2f} nm")
print(f"initial OH density = {hydroxyl:.2f} nm^-2")
print("IDEAL STERIC SATURATION")
print(f"close-packed ligand density = {lam:.3f} nm^-2")
print(f"density from lattice count = {counted:.3f} nm^-2")
print(f"OH density at crossover = {crossover:.3f} nm^-2")
print(f"metal density ceiling = {theta_m:.3f} nm^-2")
print(f"metal density ceiling = {theta_m * 1e18 / N_A * 1e6:.3f} umol/m^2")
print(f"mean ligands released per metal = {hydroxyl / theta_m:.3f}")
print(f"mean ligands retained per metal = {lam / theta_m:.3f}")
print(f"metals with one ligand released = {single:.3f} nm^-2")
print(f"metals with two ligands released = {double:.3f} nm^-2")
print("SIMULATED SATURATION (all densities in nm^-2)")
print(f"lattice cells = {cells}, area = {area:.1f} nm^2")
print("initial OH | retained L | released HL | metal | metal ceiling")
for row in rows:
    print(" | ".join(f"{value:.3f}" for value in row))
slope = (rows[2][3] - rows[1][3]) / (rows[2][0] - rows[1][0])
print(f"simulated metal gain per added OH, 4 to 6 nm^-2 = {slope:.3f}")
print(f"ideal metal gain per added OH = {1 / n_lig:.3f}")
print("WITH LATER EXCHANGE, initial OH 4 nm^-2")
print(f"retained L = {late['L'] / area:.3f} nm^-2")
print(f"released HL = {late['OH_lost'] / area:.3f} nm^-2")
print(f"metal = {late['M'] / area:.3f} nm^-2")
print("BROKEN ASSUMPTIONS (counts on the whole lattice)")
print(f"L2 run: metals = {pair['M']}, retained L = {pair['L']}")
print(f"L2 run: HL = {pair['gas']['HL']}, L2 = {pair['gas']['L2']}")
print(f"L2 run: ligands missing from simple balance = {pair_gap}")
print(f"water run: metals = {wet['M']}, retained L = {wet['L']}")
print(f"water run: HL = {wet['gas']['HL']}, H2O = {wet['gas']['H2O']}")
print(f"water run: OH lost = {wet['OH_lost']}, excess over HL = {wet_gap}")
print(f"linear programming cases checked = {lp_cases}")
print("OK")
```

Printed output:

```
INPUT
ligands per precursor n = 4
ligand disc diameter = 0.35 nm
initial OH density = 4.00 nm^-2
IDEAL STERIC SATURATION
close-packed ligand density = 9.426 nm^-2
density from lattice count = 9.424 nm^-2
OH density at crossover = 3.142 nm^-2
metal density ceiling = 3.357 nm^-2
metal density ceiling = 5.574 umol/m^2
mean ligands released per metal = 1.192
mean ligands retained per metal = 2.808
metals with one ligand released = 2.713 nm^-2
metals with two ligands released = 0.643 nm^-2
SIMULATED SATURATION (all densities in nm^-2)
lattice cells = 3600, area = 381.9 nm^2
initial OH | retained L | released HL | metal | metal ceiling
2.000 | 5.711 | 1.945 | 1.914 | 2.000
4.000 | 8.533 | 3.553 | 3.022 | 3.357
6.000 | 9.125 | 5.056 | 3.545 | 3.857
simulated metal gain per added OH, 4 to 6 nm^-2 = 0.262
ideal metal gain per added OH = 0.250
WITH LATER EXCHANGE, initial OH 4 nm^-2
retained L = 7.970 nm^-2
released HL = 4.001 nm^-2
metal = 2.993 nm^-2
BROKEN ASSUMPTIONS (counts on the whole lattice)
L2 run: metals = 1201, retained L = 3193
L2 run: HL = 1365, L2 = 123
L2 run: ligands missing from simple balance = 246
water run: metals = 1127, retained L = 3222
water run: HL = 1286, H2O = 68
water run: OH lost = 1422, excess over HL = 136
linear programming cases checked = 168
OK
```
